# A failing check and its repair

Subject: Bilayer curvature and the vanishing first-order correction to Stoney's formula.

```python
# Result under test: curvature k of a film on a substrate, relative to Stoney:
#   R = k/k_Stoney = (1+h)/(1+4mh+6mh^2+4mh^3+m^2h^4) = 1+(1-4m)h+...
# so the first-order correction vanishes at m = 1/4.
# h = film/substrate thickness, m = film/substrate biaxial modulus.
# k_Stoney = 6*S*hf/(Ms*hs^2), S = Mf*e = mismatch stress, e = mismatch strain
# (elastic film strain while the substrate is flat and unstrained).
# z is measured from the substrate mid-plane towards the film;
# total in-plane strain = e0 - k*z, so k > 0 is concave on the film side.
import itertools
import numpy as np
import sympy as sp
from scipy.constants import g as gravity
from scipy.optimize import brentq


def ratio_formula(h, m):
    return (1 + h) / (1 + 4*m*h + 6*m*h**2 + 4*m*h**3 + m**2*h**4)


def bend(h, m, gradient=0.0, film_points=4):
    """Minimise elastic energy by quadrature; hs = Ms = e = 1.
    Returns e0, k, and mean film stress divided by mismatch stress.
    film_points=1 removes the film's own bending stiffness."""
    xs, ws = np.polynomial.legendre.leggauss(4)
    xf, wf = np.polynomial.legendre.leggauss(film_points)
    z = np.concatenate([xs/2, 0.5 + h*(1 + xf)/2])
    weight = np.concatenate([ws/2, m*h*wf/2])
    mismatch = np.concatenate([0*xs, 1 + gradient*xf])
    root = np.sqrt(weight)
    rows = np.column_stack([root, -root*z])
    e0, k = np.linalg.lstsq(rows, -root*mismatch, rcond=None)[0]
    film_strain = (e0 - k*z + mismatch)[len(xs):]
    return e0, k, np.sum(wf*film_strain)/2


def ratio_numeric(h, m, **options):
    return bend(h, m, **options)[1] / (6*m*h)


def first_coefficient(function, step=2e-4):
    def quotient(x):
        return (function(x) - 1)/x
    return 2*quotient(step/2) - quotient(step)


# Symbolic energy minimisation against the closed formula and its expansion
h, m, e, e0, k, z = sp.symbols('h m e e0 k z', positive=True)
half = sp.Rational(1, 2)
energy = (sp.integrate(sp.expand((e0 - k*z)**2), (z, -half, half))
          + m*sp.integrate(sp.expand((e0 - k*z + e)**2), (z, half, half + h)))
solution = sp.solve([sp.diff(energy, e0), sp.diff(energy, k)], [e0, k], dict=True)[0]
ratio_symbolic = sp.cancel(solution[k]/(6*e*m*h))
assert sp.simplify(ratio_symbolic - ratio_formula(h, m)) == 0
claimed = [1, 1 - 4*m, 16*m**2 - 10*m, -64*m**3 + 64*m**2 - 10*m]
for order, coefficient in enumerate(claimed):
    taylor = sp.diff(ratio_symbolic, h, order).subs(h, 0)/sp.factorial(order)
    assert sp.simplify(taylor - coefficient) == 0
quarter = ratio_symbolic.subs(m, sp.Rational(1, 4))
deficit = h**2*(sp.Rational(3, 2) + h + h**2/16)/(
    1 + h + sp.Rational(3, 2)*h**2 + h**3 + h**4/16)
assert sp.simplify(1 - quarter - deficit) == 0
for thickness_ratio in np.linspace(0.01, 2, 60):
    loss = 1 - ratio_numeric(thickness_ratio, 0.25)
    assert 0 < loss < 1.5*thickness_ratio**2

# The assumed strain is a three-dimensional elastic solution in cubic (100) layers
x, y, c11, c12, c44 = sp.symbols('x y c11 c12 c44', positive=True)
coords = [x, y, z]
displacement = [(e0 - k*z)*x, (e0 - k*z)*y,
                k*(x**2 + y**2)/2 - 2*c12/c11*((e0 + e)*z - k*z**2/2)]
strain = sp.Matrix(3, 3, lambda i, j: (sp.diff(displacement[i], coords[j])
                                      + sp.diff(displacement[j], coords[i]))/2)
strain[0, 0] += e
strain[1, 1] += e
stress = sp.Matrix(3, 3, lambda i, j: (c11 - c12)*strain[i, i] + c12*strain.trace()
                   if i == j else 2*c44*strain[i, j])
for i in range(3):
    assert sp.simplify(stress[i, 2]) == 0
    assert sp.simplify(sum(sp.diff(stress[i, j], coords[j]) for j in range(3))) == 0
assert sp.simplify(stress[0, 0] - (c11 + c12 - 2*c12**2/c11)*(e0 + e - k*z)) == 0

# Origins of the coefficient, other conventions, and a mismatch gradient
for mod in (0.05, 0.25, 1.0, 2.0):
    checks = [
        (lambda t: ratio_numeric(t, mod), 1 - 4*mod),
        (lambda t: bend(t, mod)[2], -4*mod),
        (lambda t: 1 - bend(t, mod)[0], mod),
        (lambda t: 1 + bend(t, mod)[1]*(1 + t)/2, 3*mod),
        (lambda t: ratio_numeric(t, mod)/bend(t, mod)[2], 1),
        (lambda t: ratio_numeric(t, mod)*(1 + t)**2, 3 - 4*mod),
        (lambda t: ratio_numeric(t, mod, gradient=0.2), 1 - 4*mod + 0.2/3)]
    for function, expected in checks:
        assert abs(first_coefficient(function) - expected) < 5e-5
    for t in (0.02, 0.3):
        exact_mean = ratio_numeric(t, mod)/bend(t, mod)[2]
        assert abs(exact_mean - (1 + t)/(1 + mod*t**3)) < 1e-10
    t = 0.002
    stiffness_effect = ratio_numeric(t, mod) - ratio_numeric(t, mod, film_points=1)
    assert abs(stiffness_effect/t**3 + mod) < 0.05*mod


def biaxial_modulus(c11, c12, c44, normal):
    """Equal in-plane strain with a traction-free surface, from the full tensor."""
    n = np.array(normal, float)/np.linalg.norm(normal)
    plane = np.eye(3) - np.outer(n, n)

    def stress_of(s):
        result = 2*c44*s
        np.fill_diagonal(result, (c11 - c12)*np.diag(s) + c12*np.trace(s))
        return result
    modes = [(np.outer(n, v) + np.outer(v, n))/2 for v in np.eye(3)]
    matrix = np.column_stack([stress_of(mode) @ n for mode in modes])
    amounts = np.linalg.solve(matrix, -stress_of(plane) @ n)
    full = stress_of(plane + sum(a*mode for a, mode in zip(amounts, modes)))
    modulus = np.trace(full)/2
    assert np.allclose(full, modulus*plane, atol=1e-9*modulus)
    return modulus


# Rough typical inputs: elastic constants in GPa, lengths in m, temperatures in K
si11, si12, si44 = 166.0, 64.0, 80.0
ct11, ct12, ct44 = 54.0, 37.0, 20.0
hf, hs, radius = 10e-6, 500e-6, 50e-3
growth_T, room_T, cold_T = 570.0, 300.0, 77.0
alpha_film, alpha_sub = 5.1e-6, 3.3e-6          # means from 300 to 570 K
alpha_film_room, alpha_sub_room = 4.8e-6, 2.6e-6  # values near 300 K
alpha_difference_cold = 2.0e-6                # mean from 77 to 300 K
flow_shear = 5.0                              # bulk CdTe, MPa
density = 2330.0                              # silicon, kg/m^3

Ms = biaxial_modulus(si11, si12, si44, (0, 0, 1))
Mf = biaxial_modulus(ct11, ct12, ct44, (0, 0, 1))
Mf111 = biaxial_modulus(ct11, ct12, ct44, (1, 1, 1))
assert abs(Ms - (si11 + si12 - 2*si12**2/si11)) < 1e-9
assert abs(Mf - (ct11 + ct12 - 2*ct12**2/ct11)) < 1e-9
bulk = ct11 + 2*ct12
assert abs(Mf111 - 6*ct44*bulk/(bulk + 4*ct44)) < 1e-9

t, mod, mod111 = hf/hs, Mf/Ms, Mf111/Ms
mismatch = (alpha_film - alpha_sub)*(growth_T - room_T)
stress_MPa = 1e3*Mf*mismatch
stoney = 6*stress_MPa*1e6*hf/(Ms*1e9*hs**2)
shift, curvature_unit, force_ratio = bend(t, mod)
curvature = curvature_unit*mismatch/hs
assert abs(curvature/stoney - ratio_formula(t, mod)) < 1e-10
bow = curvature*radius**2/2
crossing = brentq(lambda q: 1 - 4*mod - 6*mod*q - 4*mod*q**2 - mod**2*q**3, 0, 1)
assert abs(ratio_numeric(crossing, mod) - 1) < 1e-10

# Isotropic disk estimates: stretching by large deflection, and gravity sag
nu = si12/(si11 + si12)
nodes, weights = np.polynomial.legendre.leggauss(16)
r, w = (nodes + 1)/2, weights/2
powers = (1, 3, 5)
radial = np.array([p*r**(p - 1) for p in powers])
hoop = np.array([r**(p - 1) for p in powers])
area = 2*np.pi*r*w


def membrane_product(a_r, a_t, b_r, b_t):
    return np.sum(area*(a_r*b_r + a_t*b_t + nu*(a_r*b_t + a_t*b_r)))/(1 - nu**2)


source, zero = r**2/2, 0*r
matrix = np.array([[membrane_product(radial[i], hoop[i], radial[j], hoop[j])
                    for j in range(3)] for i in range(3)])
load = np.array([membrane_product(radial[i], hoop[i], source, zero) for i in range(3)])
amount = np.linalg.solve(matrix, -load)
er, et = amount @ radial + source, amount @ hoop
assert abs(membrane_product(er, et, er, et)/2 - np.pi/384) < 1e-10
assert abs(np.sum(area*(er + et))) < 1e-10  # no first-order coupling to the film

plate_powers = (2, 4, 6)
shape = np.array([1 - r**p for p in plate_powers])
second = np.array([-p*(p - 1)*r**(p - 2) for p in plate_powers])
slope_r = np.array([-p*r**(p - 2) for p in plate_powers])
lap = second + slope_r
plate = (lap*area) @ lap.T - (1 - nu)*((second*area) @ slope_r.T
                                       + (slope_r*area) @ second.T)
center = np.sum(np.linalg.solve(plate, shape @ area))
assert abs(center - (5 + nu)/(64*(1 + nu))) < 1e-10

deflection = (1 - nu)*curvature**2*radius**4/(16*hs**2)
large_factor = brentq(lambda q: q*(1 + deflection*q**2) - 1, 0, 1)
young = Ms*1e9*(1 - nu)
stiffness = young*hs**3/(12*(1 - nu**2))
sag = density*gravity*hs*radius**4*(5 + nu)/(64*(1 + nu)*stiffness)

# Largest resolved shear on {111}<110> for equal biaxial stress in a (100) film
plane_stress = np.diag([1.0, 1.0, 0.0])
schmid = 0.0
for normal in itertools.product((-1, 1), repeat=3):
    for direction in itertools.product((-1, 0, 1), repeat=3):
        if np.count_nonzero(direction) == 2 and np.dot(normal, direction) == 0:
            shear = abs(np.array(normal) @ plane_stress @ np.array(direction))
            schmid = max(schmid, shear/np.sqrt(6))
resolved = schmid*stress_MPa
capped = min(1.0, flow_shear/resolved)
room_change = ((alpha_film_room - alpha_sub_room)/(alpha_film - alpha_sub) - 1)
cold_factor = 1 + alpha_difference_cold*(room_T - cold_T)/mismatch

print("INPUTS (material values rough)")
print(f"Si C11, C12: {si11:.0f}, {si12:.0f} GPa")
print(f"CdTe C11, C12, C44: {ct11:.0f}, {ct12:.0f}, {ct44:.0f} GPa")
print(f"film, substrate thickness: {hf*1e6:.0f}, {hs*1e6:.0f} um")
print(f"wafer radius: {radius*1e3:.0f} mm")
print(f"growth, room, cold temperature: {growth_T:.0f}, {room_T:.0f}, {cold_T:.0f} K")
print(f"mean expansion CdTe, Si: {alpha_film*1e6:.1f}, {alpha_sub*1e6:.1f} ppm/K")
print("EXAMPLE")
print(f"biaxial modulus Si(100), CdTe(100): {Ms:.2f}, {Mf:.2f} GPa")
print(f"thickness ratio h: {t:.3f} (no unit)")
print(f"modulus ratio m: {mod:.4f} (no unit)")
print(f"mismatch strain: {mismatch*1e6:.0f} ppm")
print(f"mismatch stress: {stress_MPa:.2f} MPa")
print(f"Stoney curvature: {stoney:.6f} 1/m")
print(f"exact bilayer-model curvature: {curvature:.6f} 1/m")
print(f"radius of curvature: {1/curvature:.2f} m")
print(f"center-to-rim bow: {bow*1e6:.2f} um")
print(f"first-order coefficient 1-4m: {1-4*mod:.4f} (no unit)")
print(f"first-order correction: {100*(1-4*mod)*t:+.4f} %")
print(f"second-order correction: {100*(16*mod**2-10*mod)*t**2:+.4f} %")
print(f"full correction R-1: {100*(curvature/stoney-1):+.4f} %")
print(f"film force loss, total: {100*(1-force_ratio):.4f} %")
print(f"  by substrate contraction: {-100*shift:.4f} %")
print(f"  by bending: {100*curvature_unit*(1+t)/2:.4f} %")
print(f"R-1 using actual mean stress: {100*(curvature/stoney/force_ratio-1):+.4f} %")
print(f"R-1 using total thickness: {100*(curvature/stoney*(1+t)**2-1):+.4f} %")
print(f"Stoney exact again at h: {crossing:.4f} (no unit)")
print(f"  film thickness there: {crossing*hs*1e6:.2f} um")
print("R-1 in % for m = 0.10, 0.25, 1.00")
for test_h in (0.02, 0.10, 0.30):
    values = [100*(ratio_numeric(test_h, q) - 1) for q in (0.10, 0.25, 1.0)]
    print(f"h={test_h:.2f}: " + ", ".join(f"{v:+.3f}" for v in values) + " %")
print("NEGLECTED EFFECTS")
print(f"CdTe(111) modulus: {Mf111:.2f} GPa")
print(f"  its m and 1-4m: {mod111:.4f}, {1-4*mod111:.4f} (no unit)")
print(f"  its R-1: {100*(ratio_numeric(t, mod111)-1):+.4f} %")
print(f"1-4m for m 5% lower, higher: {1-3.8*mod:.4f}, {1-4.2*mod:.4f} (no unit)")
print(f"R-1 with mismatch gradient g=0.2: "
      f"{100*(ratio_numeric(t, mod, gradient=0.2)-1):+.4f} %")
print(f"large-deflection change in area-averaged curvature: {100*(large_factor-1):+.4f} %")
print(f"gravity sag, rim support: {sag*1e6:.2f} um")
print(f"  sag relative to film bow: {100*sag/bow:.2f} %")
print(f"expansion near 300 K, CdTe, Si: "
      f"{alpha_film_room*1e6:.1f}, {alpha_sub_room*1e6:.1f} ppm/K")
print(f"  strain change if these are used: {100*room_change:+.1f} %")
print(f"expansion difference below 300 K: {alpha_difference_cold*1e6:.1f} ppm/K")
print(f"  elastic curvature factor at 77 K: {cold_factor:.2f} (no unit)")
print(f"largest Schmid factor: {schmid:.4f} (no unit)")
print(f"resolved shear, rough bulk flow stress: {resolved:.2f}, {flow_shear:.1f} MPa")
print(f"curvature change if capped by flow: {100*(capped-1):+.1f} %")
print("finished without a failed check")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 51, in <module>
    solution = sp.solve([sp.diff(energy, e0), sp.diff(energy, k)], [e0, k], dict=True)[0]
               ~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~^^^
IndexError: list index out of range
```

Diagnosis: The program declared the substrate mid-plane strain e0 as a positive symbol, but a film in tension compresses the substrate, so the true solution has e0 < 0 and sympy discarded it, returning an empty list. The symbols e0 and k now carry no sign assumption. The physics, the tested quantities and the tolerances are unchanged. One printed line is added, giving the silicon density and Poisson ratio used in the estimates of gravity sag and large deflection.

Diff:

```diff
@@ -44,6 +44,8 @@
 
 
-# Symbolic energy minimisation against the closed formula and its expansion
-h, m, e, e0, k, z = sp.symbols('h m e e0 k z', positive=True)
+# Symbolic energy minimisation against the closed formula and its expansion.
+# No sign is assumed for e0 and k: film tension compresses the substrate (e0 < 0).
+h, m, e = sp.symbols('h m e', positive=True)
+e0, k, z = sp.symbols('e0 k z')
 half = sp.Rational(1, 2)
 energy = (sp.integrate(sp.expand((e0 - k*z)**2), (z, -half, half))
@@ -207,4 +209,5 @@
 print(f"growth, room, cold temperature: {growth_T:.0f}, {room_T:.0f}, {cold_T:.0f} K")
 print(f"mean expansion CdTe, Si: {alpha_film*1e6:.1f}, {alpha_sub*1e6:.1f} ppm/K")
+print(f"Si density: {density:.0f} kg/m3; Poisson ratio: {nu:.3f} (no unit)")
 print("EXAMPLE")
 print(f"biaxial modulus Si(100), CdTe(100): {Ms:.2f}, {Mf:.2f} GPa")
```

After the repair:

```
INPUTS (material values rough)
Si C11, C12: 166, 64 GPa
CdTe C11, C12, C44: 54, 37, 20 GPa
film, substrate thickness: 10, 500 um
wafer radius: 50 mm
growth, room, cold temperature: 570, 300, 77 K
mean expansion CdTe, Si: 5.1, 3.3 ppm/K
Si density: 2330 kg/m3; Poisson ratio: 0.278 (no unit)
EXAMPLE
biaxial modulus Si(100), CdTe(100): 180.65, 40.30 GPa
thickness ratio h: 0.020 (no unit)
modulus ratio m: 0.2231 (no unit)
mismatch strain: 486 ppm
mismatch stress: 19.58 MPa
Stoney curvature: 0.026018 1/m
exact bilayer-model curvature: 0.026059 1/m
radius of curvature: 38.37 m
center-to-rim bow: 32.57 um
first-order coefficient 1-4m: 0.1078 (no unit)
first-order correction: +0.2155 %
second-order correction: -0.0574 %
full correction R-1: +0.1583 %
film force loss, total: 1.8054 %
  by substrate contraction: 0.4381 %
  by bending: 1.3673 %
R-1 using actual mean stress: +1.9998 %
R-1 using total thickness: +4.2047 %
Stoney exact again at h: 0.0766 (no unit)
  film thickness there: 38.29 um
R-1 in % for m = 0.10, 0.25, 1.00
h=0.02: +1.166, -0.060, -5.768 %
h=0.10: +5.122, -1.434, -24.869 %
h=0.30: +9.716, -11.111, -54.483 %
NEGLECTED EFFECTS
CdTe(111) modulus: 73.85 GPa
  its m and 1-4m: 0.4088, -0.6351 (no unit)
  its R-1: -1.3250 %
1-4m for m 5% lower, higher: 0.1524, 0.0631 (no unit)
R-1 with mismatch gradient g=0.2: +0.2899 %
large-deflection change in area-averaged curvature: -0.0764 %
gravity sag, rim support: 3.13 um
  sag relative to film bow: 9.61 %
expansion near 300 K, CdTe, Si: 4.8, 2.6 ppm/K
  strain change if these are used: +22.2 %
expansion difference below 300 K: 2.0 ppm/K
  elastic curvature factor at 77 K: 1.92 (no unit)
largest Schmid factor: 0.4082 (no unit)
resolved shear, rough bulk flow stress: 8.00, 5.0 MPa
curvature change if capped by flow: -37.5 %
finished without a failed check
```
